# Why Infinite Conductivity Alone Does Not Give the Meissner Effect: test program

```python
"""
Result under test: a slab cooled in a steady parallel field keeps that field if
it is only a perfect conductor, but takes the profile
    B(x) = Ba*cosh(x/lam)/cosh(d/(2*lam))
if it obeys London's equation curl J = -n*B (atomic units, mu0 = 4*pi*alpha^2).
Symbols: d thickness, lam penetration depth, Ba applied field, n effective
density of collisionless carriers, J current density, A vector potential.
The simulation uses x/lam, B/Ba, mu0*lam*J/Ba, and time in units of
mu0*lam^2*sigma, where sigma is the conductivity of the normal electrons.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.special import k0

# Rough parameters for a narrow strip of sputtered niobium film; a ground plane
# is usually much wider, which lowers the perpendicular trapping scale
thickness = 400e-9
depth = 90e-9
coherence = 12e-9
T_transition = 9.2
T_use = 4.2
B_applied = 0.5e-3
film_width = 10e-6
mu0 = const.mu_0
flux_quantum = const.h / (2 * const.e)
u = thickness / (2 * depth)

# ---------- Symbolic check of the field equations in atomic units ----------
x, t = sp.symbols("x t", real=True)
n, alpha, B0 = sp.symbols("n alpha B0", positive=True)
drive = sp.Function("drive")(t)
mu_au = 4 * sp.pi * alpha**2
lam_au = 1 / (alpha * sp.sqrt(4 * sp.pi * n))
B_sym = B0 + drive * sp.cosh(x / lam_au)
J_sym = -sp.diff(B_sym, x) / mu_au
E_sym = sp.diff(J_sym, t) / n
assert sp.simplify(sp.diff(E_sym, x) + sp.diff(B_sym, t)) == 0
# The frozen part B0 is allowed by free acceleration but violates London
assert sp.simplify(sp.diff(J_sym, x) + n * B_sym - n * B0) == 0

# Effective density: atomic-unit formula against the SI definition
bohr = const.physical_constants["Bohr radius"][0]
density_au = 1 / (4 * np.pi * const.alpha**2 * (depth / bohr) ** 2)
density = density_au / bohr**3
density_si = const.m_e / (mu0 * const.e**2 * depth**2)
assert abs(density / density_si - 1) < 1e-6

# ---------- Time-dependent simulation of both slabs ----------
N = 60
h = u / N
nodes = h * np.arange(1, N + 1)
middles = nodes - h / 2
laplace = (np.diag(-2 * np.ones(N)) + np.diag(np.ones(N - 1), 1)
           + np.diag(np.ones(N - 1), -1)) / h**2
laplace[-1, -2] = 2 / h**2      # prescribed B at the surface
identity = np.eye(N)


def ramp(time, start, length):
    """Smooth rise from 0 to 1 and its time derivative."""
    s = np.clip((time - start) / length, 0, 1)
    return s * s * (3 - 2 * s), 6 * s * (1 - s) / length


def simulate(london, field_cooled):
    """Return A and supercurrent at mid-cooling, with field on, after removal."""
    cool_start, apply_start = (40, 0) if field_cooled else (0, 40)
    lock = 1.0 if london else 0.0   # joining carriers enter with velocity A or 0

    def rhs(time, y):
        a, k = y[:N], y[N:]
        g, g_rate = ramp(time, cool_start, 20)
        field = ramp(time, apply_start, 5)[0] - ramp(time, 100, 5)[0]
        a_rate = laplace @ a + k
        a_rate[-1] += 2 * field / h
        return np.concatenate([a_rate, -g * a_rate - lock * g_rate * a])

    def jacobian(time, y):
        g, g_rate = ramp(time, cool_start, 20)
        return np.block([[laplace, identity],
                         [-g * laplace - lock * g_rate * identity,
                          -g * identity]])

    run = solve_ivp(rhs, (0, 160), np.zeros(2 * N), method="BDF",
                    jac=jacobian, t_eval=[cool_start + 10, 95, 160],
                    max_step=1.0, rtol=1e-7, atol=1e-9)
    assert run.success
    electric = -rhs(run.t[0], run.y[:, 0])[:N]
    return run.y, electric


def field_of(y):
    return np.diff(np.concatenate([[0.0], y[:N]])) / h


screened = np.cosh(middles) / np.cosh(u)
expected = {
    (False, True): (np.ones(N), 1 - screened),
    (True, True): (screened, np.zeros(N)),
    (False, False): (screened, np.zeros(N)),
    (True, False): (screened, np.zeros(N)),
}
deviation = {}
simulated_mean = {}
for case, (with_field, removed) in expected.items():
    states, electric = simulate(*case)
    on, off = field_of(states[:, 1]), field_of(states[:, 2])
    deviation[case] = max(np.max(abs(on - with_field)),
                          np.max(abs(off - removed)))
    simulated_mean[case] = (on.mean(), off.mean())
    # Second-order grid error is of order h^2, about 1e-3
    assert deviation[case] < 1e-3, (case, deviation[case])
    if case == (True, True):
        current_mid, electric_mid = states[N:, 0], electric
        # At mid-cooling the induced electric field points against the
        # supercurrent at every node
        assert np.all(current_mid < 0) and np.all(electric_mid > 0)

# ---------- Energy minima with free velocity and with velocity = A ----------
M = 300
step = u / M
grid = step * np.arange(M + 1)
difference = (np.eye(M + 1)[1:] - np.eye(M + 1)[:-1]) / step
weight = np.full(M + 1, np.sqrt(step))
weight[[0, -1]] = np.sqrt(step / 2)
# Free velocity: current follows from B by Ampere's law; surface B is Ba
rows = np.vstack([np.diag(weight), np.sqrt(step) * difference])
target = np.concatenate([weight, np.zeros(M)])
free_B = np.linalg.lstsq(rows[:, :-1], target - rows[:, -1], rcond=None)[0]
assert np.max(abs(free_B - 1)) < 1e-9
# Locked velocity: v = A, with A = 0 at the midplane
rows = np.vstack([np.sqrt(step) * difference, np.diag(weight)])[:, 1:]
target = np.concatenate([np.full(M, np.sqrt(step)), np.zeros(M + 1)])
locked_A = np.linalg.lstsq(rows, target, rcond=None)[0]
locked_B = np.diff(np.concatenate([[0.0], locked_A])) / step
middle_grid = (grid[1:] + grid[:-1]) / 2
assert np.max(abs(locked_B - np.cosh(middle_grid) / np.cosh(u))) < 1e-4
minimum = np.sum((rows @ locked_A - target) ** 2) / u
cost_fraction = 1 - np.tanh(u) / u
assert abs(minimum - cost_fraction) < 1e-4

# ---------- Example and sizes of neglected effects ----------
to_eV_um2 = 1e-12 / const.e
expulsion = B_applied**2 * thickness / (2 * mu0) * cost_fraction * to_eV_um2
B_thermo = flux_quantum / (2 * np.sqrt(2) * np.pi * depth * coherence)
condensation = B_thermo**2 * thickness / (2 * mu0) * to_eV_um2
J_surface = B_applied * np.tanh(u) / (mu0 * depth)
J_pairbreaking = (2 / 3) ** 1.5 * B_thermo / (mu0 * depth)
depth_use = depth / np.sqrt(1 - (T_use / T_transition) ** 4)
center = 1 / np.cosh(u)
center_use = 1 / np.cosh(thickness / (2 * depth_use))


def vortex_field(scale):
    """Rough field at which a central vortex pays; lengths grow by scale."""
    lam, core = depth * scale, coherence * scale
    m = np.arange(1, 401)
    line = k0(core / lam) + 2 * np.sum((-1.0) ** m * k0(m * thickness / lam))
    gain = 1 - 1 / np.cosh(thickness / (2 * lam))
    return flux_quantum / (4 * np.pi * lam**2) * line / gain


# Cooling range in which a core of diameter 2*coherence fits into the slab.
# The London formula omits the core energy and fails near the end of this range,
# so its lowest value is not a physical threshold
largest_scale = thickness / (2 * coherence)
vortex_fields = [vortex_field(s) for s in np.geomspace(1, largest_scale, 80)]
thin_limit = (2 * flux_quantum / (np.pi * thickness**2)
              * np.log(2 * thickness / (np.pi * coherence * largest_scale)))
assert abs(vortex_fields[-1] / thin_limit - 1) < 0.06
assert min(vortex_fields) > B_applied
perpendicular_scale = flux_quantum / film_width**2
tilt = np.degrees(np.arcsin(perpendicular_scale / B_applied))

print(f"thickness d = {thickness*1e9:.0f} nm")
print(f"penetration depth = {depth*1e9:.0f} nm")
print(f"coherence length = {coherence*1e9:.0f} nm")
print(f"transition temperature = {T_transition:.1f} K")
print(f"temperature of use = {T_use:.1f} K")
print(f"applied parallel field = {B_applied*1e3:.2f} mT")
print(f"half thickness / penetration depth u = {u:.4f}")
print(f"effective carrier density = {density*1e-27:.3f} nm^-3")
print("Field-cooled profiles in mT: PC = perfect conductor, L = London")
for position in (0, 100e-9, 200e-9):
    c = np.cosh(position / depth) / np.cosh(u)
    print(f"x = {position*1e9:.0f} nm: PC {B_applied*1e3:.4f}, "
          f"L {B_applied*c*1e3:.4f}; "
          f"after removal PC {B_applied*(1-c)*1e3:.4f}, L {0*c:.4f}")
print("Simulated mean field in mT, field on / after removal:")
for case, label in (((False, True), "PC field-cooled"),
                    ((True, True), "L field-cooled"),
                    ((False, False), "PC zero-field-cooled"),
                    ((True, False), "L zero-field-cooled")):
    on, off = simulated_mean[case]
    print(f"{label}: {on*B_applied*1e3:.4f} / "
          f"{abs(off)*B_applied*1e3:.4f}")
print(f"largest simulation deviation / Ba = {max(deviation.values()):.1e}")
print(f"mid-cooling L surface supercurrent (scaled) = {current_mid[-1]:.4f}")
print(f"mid-cooling L surface electric field (scaled) = {electric_mid[-1]:.4f}")
print(f"London surface current density = {J_surface*1e-10:.3f} MA/cm2")
print(f"expulsion energy fraction 1-tanh(u)/u = {cost_fraction:.4f}")
print(f"same fraction from discrete minimum = {minimum:.4f}")
print(f"expulsion energy per area = {expulsion:.4f} eV/um2")
print(f"condensation energy per area = {condensation:.3g} eV/um2")
print("Sizes of neglected effects:")
print(f"penetration depth at temperature of use = {depth_use*1e9:.1f} nm")
print(f"central L field, cold limit = {center*B_applied*1e3:.4f} mT")
print(f"central L field, at use = {center_use*B_applied*1e3:.4f} mT")
print(f"nonlocality: coherence / penetration = {coherence/depth:.3f}")
print(f"thermodynamic critical field = {B_thermo*1e3:.0f} mT")
print(f"pair-breaking current density = {J_pairbreaking*1e-10:.0f} MA/cm2")
print(f"surface / pair-breaking current = {J_surface/J_pairbreaking:.4f}")
print(f"rough field where a midplane vortex stops costing energy, cold = {vortex_fields[0]*1e3:.0f} mT")
print(f"lowest London-formula value (not valid where the core fills the slab) = {min(vortex_fields)*1e3:.1f} mT")
print(f"film width = {film_width*1e6:.0f} um")
print(f"perpendicular trapping scale = {perpendicular_scale*1e3:.4f} mT")
print(f"tilt giving this perpendicular field, for this film width only = {tilt:.1f} degrees")
print("no test failed")
```

It prints:

```
thickness d = 400 nm
penetration depth = 90 nm
coherence length = 12 nm
transition temperature = 9.2 K
temperature of use = 4.2 K
applied parallel field = 0.50 mT
half thickness / penetration depth u = 2.2222
effective carrier density = 3.486 nm^-3
Field-cooled profiles in mT: PC = perfect conductor, L = London
x = 0 nm: PC 0.5000, L 0.1071; after removal PC 0.3929, L 0.0000
x = 100 nm: PC 0.5000, L 0.1803; after removal PC 0.3197, L 0.0000
x = 200 nm: PC 0.5000, L 0.5000; after removal PC 0.0000, L 0.0000
Simulated mean field in mT, field on / after removal:
PC field-cooled: 0.5000 / 0.2803
L field-cooled: 0.2197 / 0.0000
PC zero-field-cooled: 0.2197 / 0.0000
L zero-field-cooled: 0.2197 / 0.0000
largest simulation deviation / Ba = 1.7e-04
mid-cooling L surface supercurrent (scaled) = -0.6926
mid-cooling L surface electric field (scaled) = 0.0908
London surface current density = 0.432 MA/cm2
expulsion energy fraction 1-tanh(u)/u = 0.5604
same fraction from discrete minimum = 0.5604
expulsion energy per area = 0.1392 eV/um2
condensation energy per area = 4.61e+04 eV/um2
Sizes of neglected effects:
penetration depth at temperature of use = 92.0 nm
central L field, cold limit = 0.1071 mT
central L field, at use = 0.1123 mT
nonlocality: coherence / penetration = 0.133
thermodynamic critical field = 215 mT
pair-breaking current density = 104 MA/cm2
surface / pair-breaking current = 0.0042
rough field where a midplane vortex stops costing energy, cold = 55 mT
lowest London-formula value (not valid where the core fills the slab) = 2.1 mT
film width = 10 um
perpendicular trapping scale = 0.0207 mT
tilt giving this perpendicular field, for this film width only = 2.4 degrees
no test failed
```
